**LO–TO splitting of a polar sheet and of a cubic crystal**

For a polar monolayer in vacuum the program examines ω_L² − ω_T² = Sq/(1 + r0 q), with S = 2πZ²e²/(μA) and r0 = 2πα; for a cubic crystal it examines ω_L² − ω_T² = 4πZ²e²/(ε∞μΩ). Here Z is the Born charge, μ the reduced ion mass, A and Ω the cell area and volume, α the sheet electronic polarizability and ε∞ the electronic permittivity. Direct dipole sums assert that the longitudinal-transverse field difference is linear in q for a triangular sheet and nearly constant for an fcc crystal; the fitted powers are 0.993 and −0.018. The screened laws are asserted against a microscopic model in which the electronic dipole is eliminated from the energy Hessian, with deviations of about 1 % in the sheet at qa = 0.05 and in the crystal at qa = 0.4, and about 3.5 % in the sheet at qa = 0.2. Further assertions cover the decay of the field above the sheet, a finite-difference Poisson solution with a substrate, the retarded kernel, and the approach of 800 coupled layers to the bulk field. With rough BN-like parameters the sheet splitting starts with a slope of 24.6 meV nm, while the cubic splitting, with retardation neglected, is 29.5 meV. The output also sizes the substrate, retardation, thickness, lattice and linewidth effects at q = 0.1 nm⁻¹.

## Program and output

```python
"""Longitudinal-transverse (LO-TO) optical splitting: polar sheet versus cubic crystal.

Result under test (Gaussian units, retardation neglected, q small on the lattice scale):
  sheet : w_L^2 - w_T^2 = S q / (1 + r0 q),  S = 2 pi Z^2 e^2 / (mu A),  r0 = 2 pi alpha
  cubic : w_L^2 - w_T^2 = 4 pi Z^2 e^2 / (eps_inf mu Omega), independent of q
Z Born charge, mu reduced ion mass, A cell area, Omega cell volume, alpha sheet
electronic polarizability, eps_inf electronic permittivity, w_T transverse frequency.
The lattice tests use one polarizable dipole per cell: bare charge Q, bare
polarizability gamma, spring k, and lengths in units of the lattice constant.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.linalg import solve_banded
from scipy.special import gamma as gamma_function, j0

pi = np.pi


def sheet_sums(q_values, height, reach=500.0):
    """Dipole field sums (longitudinal, transverse) of a triangular lattice.

    Direct real-space sum with a smooth far cutoff exp(-(r/reach)^4)."""
    q_values = np.asarray(q_values, float)
    row_gap = np.sqrt(3) / 2
    base = np.arange(-2 * reach, 2 * reach + 1)
    longitudinal = np.zeros(len(q_values))
    transverse = np.zeros(len(q_values))
    for j in range(int(2 * reach / row_gap) + 1):
        x = base + 0.5 * (j % 2)
        if j == 0 and height == 0:
            x = x[x != 0]
        y = j * row_gap
        in_plane = x**2 + y**2
        dist2 = in_plane + height**2
        weight = np.exp(-(in_plane / reach**2) ** 2) * dist2**-2.5
        phase = (1 if j == 0 else 2) * np.cos(q_values * y)
        longitudinal += phase * np.sum(weight * (3 * y**2 - dist2))
        transverse += phase * np.sum(weight * (3 * x**2 - dist2))
    return longitudinal, transverse


def fcc_sums(q_values, reach=30.0):
    """Same for an fcc lattice with q along a cube edge."""
    q_values = np.asarray(q_values, float)
    n = int(4 * reach)
    index = np.arange(-n, n + 1)
    jj, kk = np.meshgrid(index, index)
    side2 = [((jj**2 + kk**2) / 4.0)[(jj + kk) % 2 == p] for p in (0, 1)]
    longitudinal = np.zeros(len(q_values))
    for i in range(n + 1):
        x = i / 2
        dist2 = side2[i % 2] + x**2
        dist2 = dist2[dist2 > 0]
        terms = np.exp(-(dist2 / reach**2) ** 2) * (3 * x**2 - dist2) * dist2**-2.5
        longitudinal += (1 if i == 0 else 2) * np.cos(q_values * x) * terms.sum()
    # zero trace of the dipole tensor and fourfold symmetry about q
    return longitudinal, -longitudinal / 2


def effective_spring(field_sum, charge, polarizability, spring):
    """Spring constant after the electronic dipole relaxes, from the energy Hessian."""
    hessian = np.array([[spring - charge**2 * field_sum, -charge * field_sum],
                        [-charge * field_sum, 1 / polarizability - field_sum]])
    return np.linalg.det(hessian) / hessian[1, 1]


# ---------- lattice fields of a sheet ----------
area_1 = np.sqrt(3) / 2
q_sheet = np.array([0.025, 0.05, 0.2])
sum_L, sum_T = sheet_sums(q_sheet, 0.0)
uniform = sheet_sums([0.0], 0.0)
far_tail = pi * gamma_function(0.75) / (area_1 * 500.0)
T0 = 0.5 * (uniform[0][0] + uniform[1][0]) + far_tail
sheet_ratio = (sum_L - sum_T) / (-2 * pi * q_sheet / area_1)
assert abs(sheet_ratio[0] - 1) < 0.01 and abs(sheet_ratio[1] - 1) < 0.02
assert abs(sum_T[1] - T0) < 0.01 * 2 * pi * q_sheet[1] / area_1
sheet_power = np.log((sum_L - sum_T)[1] / (sum_L - sum_T)[0]) / np.log(2)
assert abs(sheet_power - 1) < 0.03
lattice_coefficient = (1 - sheet_ratio[1]) / q_sheet[1]

# field of the same sheet at a height above it decays as exp(-q z)
height = 1.3
q_high = np.array([0.05, 0.4])
high_L, high_T = sheet_sums(q_high, height)
height_ratio = (high_L - high_T) / (-2 * pi * q_high * np.exp(-q_high * height) / area_1)
assert np.all(abs(height_ratio - 1) < 5e-3)

# ---------- lattice fields of a cubic crystal ----------
volume_1 = 0.25
q_cubic = np.array([0.4, 0.8])
cube_L, cube_T = fcc_sums(q_cubic)
cubic_ratio = (cube_L - cube_T) / (-4 * pi / volume_1)
assert abs(cubic_ratio[0] - 1) < 0.03 and abs(cubic_ratio[1] - 1) < 0.08
cubic_power = np.log(cubic_ratio[1] / cubic_ratio[0]) / np.log(2)
assert abs(cubic_power) < 0.1

# ---------- screened splitting from the microscopic energy ----------
gam, Q, k_spring = 0.12, 1.0, 40.0
Z_model = Q / (1 - gam * T0)
alpha_model = gam / (area_1 * (1 - gam * T0))
micro_ratio = []
for q, t_l, t_t in zip(q_sheet, sum_L, sum_T):
    micro = effective_spring(t_l, Q, gam, k_spring) - effective_spring(t_t, Q, gam, k_spring)
    law = 2 * pi * q * Z_model**2 / area_1 / (1 + 2 * pi * alpha_model * q)
    micro_ratio.append(micro / law)
assert abs(micro_ratio[1] - 1) < 0.02 and abs(micro_ratio[2] - 1) < 0.06
screening_model = 1 + 2 * pi * alpha_model * q_sheet[2]

gam3 = 0.03
lorentz = 4 * pi / (3 * volume_1)
Z3 = Q / (1 - gam3 * lorentz)
eps3 = 1 + 4 * pi * gam3 / volume_1 / (1 - gam3 * lorentz)
micro3 = (effective_spring(cube_L[0], Q, gam3, k_spring)
          - effective_spring(cube_T[0], Q, gam3, k_spring))
micro3_ratio = micro3 / (4 * pi * Z3**2 / (volume_1 * eps3))
assert abs(micro3_ratio - 1) < 0.05


# ---------- Poisson equation for a charged sheet between two media ----------
def sheet_potential(eps_below, eps_above, half=3000, extent=15.0):
    """Potential at the sheet for unit charge amplitude and q = 1."""
    h = extent / half
    n = 2 * half - 1
    link = np.where(np.arange(n + 1) < half, eps_below, eps_above).astype(float)
    bands = np.zeros((3, n))
    bands[0, 1:] = -link[1:n] / h
    bands[2, :-1] = -link[1:n] / h
    bands[1] = (link[:-1] + link[1:]) / h + h * (link[:-1] + link[1:]) / 2
    source = np.zeros(n)
    source[half - 1] = 4 * pi
    return solve_banded((1, 1), bands, source)[half - 1]


eps_substrate = 4.0
assert abs(sheet_potential(1, 1) / (2 * pi) - 1) < 1e-4
assert abs(sheet_potential(eps_substrate, 1) / (4 * pi / (1 + eps_substrate)) - 1) < 1e-4

# ---------- retarded sheet kernel ----------
r = np.linspace(0, 800, 40001)
kernel = j0(r) * np.exp(0.6j * r) * np.exp(-(r / 400) ** 4)
kernel_value = simpson(kernel.real, x=r) + 1j * simpson(kernel.imag, x=r)
assert abs(kernel_value - 1 / np.sqrt(1 - 0.6**2)) < 1e-3


# ---------- coupled layers ----------
def layer_enhancement(layers, q_times_gap):
    """Largest eigenvalue of the coupling exp(-q d |m-n|) between layers."""
    m = np.arange(layers)
    return np.linalg.eigvalsh(np.exp(-q_times_gap * abs(m[:, None] - m[None, :])))[-1]


assert abs(layer_enhancement(5, 1e-3) / 5 - 1) < 5e-3
stack_ratio = [layer_enhancement(800, s) * s / 2 for s in (0.1, 0.05)]
assert all(abs(v - 1) < 0.01 for v in stack_ratio)

# ---------- worked example: rough values in the regime of BN ----------
meV = 1e-3 * sc.e
nm = 1e-9
coulomb = sc.e**2 / (4 * pi * sc.epsilon_0)      # Gaussian e^2, in J m
mass_B, mass_N = 10.8, 14.0
mass_u = mass_B * mass_N / (mass_B + mass_N)
mu = mass_u * sc.atomic_mass
a2, Z2, wT2, r0, gap = 0.25, 2.7, 170.0, 0.70, 0.33
a3, Z3d, wT3, eps_inf = 0.36, 1.9, 130.0, 4.5
area = np.sqrt(3) / 2 * a2**2
volume = a3**3 / 4
S = sc.hbar**2 * 2 * pi * Z2**2 * coulomb / (mu * area * nm**2) / meV**2 / nm


def sheet_split(q, enhancement=1.0, surroundings=1.0):
    """LO minus TO energy in meV for q in 1/nm."""
    push = S * q * enhancement / (surroundings + r0 * q * enhancement)
    return np.sqrt(wT2**2 + push) - wT2


bulk_push = (sc.hbar**2 * 4 * pi * Z3d**2 * coulomb
             / (eps_inf * mu * volume * nm**3) / meV**2)
wL3 = np.sqrt(wT3**2 + bulk_push)
slope = S / (2 * wT2)
velocity = slope * meV * nm / sc.hbar

print("TESTS (lengths in lattice constants)")
print(f"sheet: uniform lattice sum T0 = {T0:.4f} per a^3")
for q, v in zip(q_sheet, sheet_ratio):
    print(f"sheet: L-T field / (-2 pi q/A) at qa={q:.3f}: {v:.4f}")
print(f"sheet: power of q in L-T field: {sheet_power:.3f}")
print(f"sheet: field ratio to exp(-qz) law, z={height} a, qa=0.4: {height_ratio[1]:.5f}")
for q, v in zip(q_cubic, cubic_ratio):
    print(f"cubic: L-T field / (-4 pi/Omega) at qa={q:.1f}: {v:.4f}")
print(f"cubic: power of q in L-T field: {cubic_power:.3f}")
print(f"sheet: microscopic/screened law, qa=0.05: {micro_ratio[1]:.4f}")
print(f"sheet: microscopic/screened law, qa=0.20: {micro_ratio[2]:.4f}")
print(f"sheet: screening factor in that model, qa=0.20: {screening_model:.3f}")
print(f"cubic: microscopic/screened law, qa=0.4: {micro3_ratio:.4f}")
print(f"cubic: eps_inf of that model: {eps3:.3f}")
print(f"800 layers: field / (4 pi/d law), qd=0.10, 0.05: {stack_ratio[0]:.4f}, {stack_ratio[1]:.4f}")
print("SHEET EXAMPLE (rough, regime of monolayer BN)")
print(f"a = {a2} nm, Z = {Z2}, TO = {wT2:.0f} meV, r0 = {r0} nm")
print(f"ion masses {mass_B}, {mass_N} u; reduced mass {mass_u:.3f} u")
print(f"cell area = {area:.5f} nm^2")
print(f"S (times hbar^2) = {S:.1f} meV^2 nm")
print(f"initial slope of LO-TO splitting = {slope:.2f} meV nm")
print(f"LO group velocity at small q = {velocity/1e3:.1f} km/s")
print(f"screening wavevector 1/r0 = {1/r0:.3f} 1/nm")
for q in (0.01, 0.03, 0.1, 0.3, 1.0):
    print(f"q={q:.2f} 1/nm: splitting {sheet_split(q):.3f} meV, linear law {slope*q:.3f} meV")
print("CUBIC EXAMPLE (rough, regime of cubic BN)")
print(f"a = {a3} nm, Z = {Z3d}, TO = {wT3:.0f} meV, eps_inf = {eps_inf}")
print(f"cell volume = {volume:.5f} nm^3")
print(f"hbar^2 (w_L^2 - w_T^2) = {bulk_push:.0f} meV^2")
print(f"LO = {wL3:.1f} meV, splitting = {wL3-wT3:.1f} meV at every small q if retardation is neglected")
print(f"STACKED SHEETS, spacing {gap} nm, q = 0.1 1/nm")
for layers in (1, 3, 10, 30, 100):
    gain = layer_enhancement(layers, 0.1 * gap)
    print(f"{layers} layers: field gain {gain:.2f}, splitting {sheet_split(0.1, gain):.2f} meV")
gain_inf = 1 / np.tanh(0.1 * gap / 2)
print(f"endless stack: field gain {gain_inf:.2f}, splitting {sheet_split(0.1, gain_inf):.2f} meV")
print(f"endless stack: eps_inf = 1 + 2 r0/d = {1 + 2*r0/gap:.2f}")

# ---------- neglected effects at q = 0.1 per nm ----------
q_ex = 0.1
k_light = wT2 * meV / (sc.hbar * sc.c) * nm
kappa = np.sqrt(q_ex**2 - k_light**2)
retardation = (kappa + k_light**2 / kappa) / q_ex - 1
z = (np.arange(400) + 0.5) / 400 * gap
thickness_loss = 1 - np.exp(-q_ex * abs(z[:, None] - z[None, :])).mean()
linewidth = 1.0
occupation = 1 / np.expm1(wT2 * meV / (sc.k * 300))
print("NEGLECTED EFFECTS at q = 0.1 1/nm")
print(f"substrate of permittivity {eps_substrate:.0f}: splitting "
      f"{sheet_split(q_ex, 1, (1+eps_substrate)/2):.3f} meV")
print(f"light line w_T/c = {k_light:.2e} 1/nm; linear law there {slope*k_light:.4f} meV")
print(f"retardation: relative change of L-T field {retardation:.1e}")
print(f"charge spread over {gap} nm: field lower by {100*thickness_loss:.2f} %")
print(f"lattice term for one point dipole per cell: field lower by {100*lattice_coefficient*q_ex*a2:.2f} %")
print(f"short-range dispersion, scale TO (qa)^2/8: {wT2*(q_ex*a2)**2/8:.4f} meV")
print(f"rough linewidth {linewidth:.0f} meV equals linear splitting at q = {linewidth/slope:.3f} 1/nm")
print(f"thermal occupation of the TO mode at 300 K: {occupation:.1e}")
print("done: every assertion held")
```

It prints:

```
TESTS (lengths in lattice constants)
sheet: uniform lattice sum T0 = 5.5171 per a^3
sheet: L-T field / (-2 pi q/A) at qa=0.025: 0.9942
sheet: L-T field / (-2 pi q/A) at qa=0.050: 0.9891
sheet: L-T field / (-2 pi q/A) at qa=0.200: 0.9565
sheet: power of q in L-T field: 0.993
sheet: field ratio to exp(-qz) law, z=1.3 a, qa=0.4: 1.00026
cubic: L-T field / (-4 pi/Omega) at qa=0.4: 0.9944
cubic: L-T field / (-4 pi/Omega) at qa=0.8: 0.9820
cubic: power of q in L-T field: -0.018
sheet: microscopic/screened law, qa=0.05: 0.9899
sheet: microscopic/screened law, qa=0.20: 0.9648
sheet: screening factor in that model, qa=0.20: 1.515
cubic: microscopic/screened law, qa=0.4: 0.9915
cubic: eps_inf of that model: 4.032
800 layers: field / (4 pi/d law), qd=0.10, 0.05: 0.9994, 0.9946
SHEET EXAMPLE (rough, regime of monolayer BN)
a = 0.25 nm, Z = 2.7, TO = 170 meV, r0 = 0.7 nm
ion masses 10.8, 14.0 u; reduced mass 6.097 u
cell area = 0.05413 nm^2
S (times hbar^2) = 8354.9 meV^2 nm
initial slope of LO-TO splitting = 24.57 meV nm
LO group velocity at small q = 37.3 km/s
screening wavevector 1/r0 = 1.429 1/nm
q=0.01 1/nm: splitting 0.244 meV, linear law 0.246 meV
q=0.03 1/nm: splitting 0.721 meV, linear law 0.737 meV
q=0.10 1/nm: splitting 2.281 meV, linear law 2.457 meV
q=0.30 1/nm: splitting 5.987 meV, linear law 7.372 meV
q=1.00 1/nm: splitting 13.888 meV, linear law 24.573 meV
CUBIC EXAMPLE (rough, regime of cubic BN)
a = 0.36 nm, Z = 1.9, TO = 130 meV, eps_inf = 4.5
cell volume = 0.01166 nm^3
hbar^2 (w_L^2 - w_T^2) = 8533 meV^2
LO = 159.5 meV, splitting = 29.5 meV at every small q if retardation is neglected
STACKED SHEETS, spacing 0.33 nm, q = 0.1 1/nm
1 layers: field gain 1.00, splitting 2.28 meV
3 layers: field gain 2.91, splitting 5.85 meV
10 layers: field gain 9.00, splitting 13.07 meV
30 layers: field gain 22.23, splitting 20.18 meV
100 layers: field gain 43.90, splitting 24.69 meV
endless stack: field gain 60.61, splitting 26.36 meV
endless stack: eps_inf = 1 + 2 r0/d = 5.24
NEGLECTED EFFECTS at q = 0.1 1/nm
substrate of permittivity 4: splitting 0.953 meV
light line w_T/c = 8.62e-04 1/nm; linear law there 0.0212 meV
retardation: relative change of L-T field 3.7e-05
charge spread over 0.33 nm: field lower by 1.09 %
lattice term for one point dipole per cell: field lower by 0.55 %
short-range dispersion, scale TO (qa)^2/8: 0.0133 meV
rough linewidth 1 meV equals linear splitting at q = 0.041 1/nm
thermal occupation of the TO mode at 300 K: 1.4e-03
done: every assertion held
```
